# Tree amplitudes for one electron line: summing photon orderings and polarizations: verification in Python

```python
"""Berends-Giele recursion for one electron line with n photons, Rydberg units.
Tests: recursion vs n! permutation sum (propagators by matrix inversion), counted
operations vs n 2^(n-1), n n!, floor(e n!)-1, 2n 3^(n-1); Ward identity (n=10);
Volkov closed form (n=12); Klein-Nishina; soft limit; polarization Monte Carlo."""
import itertools
import math
from functools import lru_cache
import numpy as np
from scipy import constants as sc

alpha = sc.fine_structure
Ry_eV = sc.physical_constants["Rydberg constant times hc in eV"][0]
a0_m = sc.physical_constants["Bohr radius"][0]
c = 2/alpha
M = 0.5*c**2                       # rest energy, m = 1/2
q = -math.sqrt(4*math.pi*2/c)      # e^2 = 2
assert abs(M*Ry_eV*sc.e/(sc.m_e*sc.c**2) - 1) < 1e-8
barn = a0_m**2/1e-28
print(f"c = {c:.6f} Ry a0, M = {M:.4f} Ry, r_e = {alpha**2:.6e} a0")
print(f"q = {q:.7f}, q^2 = {q*q:.7f}, 1 Ry = {Ry_eV:.6f} eV, a0^2 = {barn:.6e} barn")

I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
g0 = np.block([[I2, Z2], [Z2, -I2]]).astype(complex)
GLOW = np.array([g0] + [-np.block([[Z2, s], [-s, Z2]]) for s in pauli])
slash = lambda a: np.tensordot(a, GLOW, 1)
dot = lambda a, b: a[0]*b[0] - a[1]*b[1] - a[2]*b[2] - a[3]*b[3]
spinors = lambda p: ((slash(p) + M*I4)/math.sqrt(p[0] + M))[:, :2]   # columns: up, down
bar = lambda U: U.conj().T @ g0
prop = lambda P, K: (slash(P) @ K + M*K)/(dot(P, P) - M*M)
norm = np.linalg.norm

def frame(th, ph):
    st, ct, sp, cp = math.sin(th), math.cos(th), math.sin(ph), math.cos(ph)
    return (np.array([1, st*cp, st*sp, ct]), np.array([0, ct*cp, ct*sp, -st]),
            np.array([0, -sp, cp, 0]))

def recursion(p, u, ks, eps):
    n = len(ks); full = (1 << n) - 1
    E = [slash(e) for e in eps]
    P = [p] + [None]*full; J = [u] + [None]*full
    nv = npr = 0
    for S in range(1, full + 1):
        low = (S & -S).bit_length() - 1
        P[S] = P[S ^ (1 << low)] + ks[low]
        K = 0
        for i in range(n):
            if S >> i & 1:
                K = K + E[i] @ J[S ^ (1 << i)]; nv += 1
        if S == full:
            return K, J, P, nv, npr
        J[S] = prop(P[S], K); npr += 1

def diagrams(p, u, ks, eps):
    out = {}; nv = npr = 0; E = [slash(e) for e in eps]
    for perm in itertools.permutations(range(len(ks))):
        v, P = u, p
        for pos, i in enumerate(perm):
            v = E[i] @ v; P = P + ks[i]; nv += 1
            if pos < len(ks) - 1:
                v = np.linalg.solve(slash(P) - M*I4, v); npr += 1
        out[perm] = v
    return out, nv, npr

def prefix_tree(P, v, ks, E, left):
    tot, nv = 0, 0
    for i in left:
        w = E[i] @ v; nv += 1
        if len(left) > 1:
            w, m = prefix_tree(P + ks[i], prop(P + ks[i], w), ks, E, left - {i}); nv += m
        tot = tot + w
    return tot, nv

rng = np.random.default_rng(7)
pv = np.array([0.3, -0.2, 0.5])*M
pg = np.array([math.sqrt(M*M + pv @ pv), *pv]); ug = spinors(pg)[:, 0]
def random_photons(n):
    ks = [M*rng.uniform(0.1, 0.5)*frame(rng.uniform(0, 3.1), rng.uniform(0, 6.2))[0] for _ in range(n)]
    return ks, [rng.normal(size=4) + 1j*rng.normal(size=4) for _ in range(n)]

print("vertex operations: n, diagrams, prefix tree, recursion | propagators: diagrams, recursion")
worst = 0
for n in range(2, 8):
    ks, eps = random_photons(n)
    K, _, _, nv, npr = recursion(pg, ug, ks, eps)
    d, dv, dp = diagrams(pg, ug, ks, eps)
    Kt, tv = prefix_tree(pg, ug, ks, [slash(e) for e in eps], frozenset(range(n)))
    err = norm(K - sum(d.values()))/norm(K); worst = max(worst, err)
    assert err < 1e-10 and norm(K - Kt) < 1e-10*norm(K)
    f = math.factorial(n)
    assert (nv, npr, dv, dp) == (n*2**(n-1), 2**n - 2, n*f, (n-1)*f)
    assert tv == math.floor(math.e*f) - 1
    print(f"  n={n}: {dv}, {tv}, {nv} | {dp}, {npr}  (counted)")
for n in (10, 12, 20):
    f = math.factorial(n); tv = sum(f//math.factorial(n-k) for k in range(1, n+1))
    print(f"  n={n}: {n*f:.3e}, {tv:.3e}, {n*2**(n-1)} | ratio {n*f/(n*2**(n-1)):.3e} (formula)")
print(f"max rel. deviation recursion vs permutations = {worst:.1e}")

# Ward identity, n = 10
ks, eps = random_photons(10); eps[4] = ks[4]
K, J, P, nv, _ = recursion(pg, ug, ks, eps)
rhs = (slash(P[-1]) - M*I4) @ J[1023 ^ 16]
ward = norm(K - rhs)/norm(rhs)
assert ward < 1e-9 and nv == 10*2**9
print(f"Ward identity n=10: rel. deviation = {ward:.1e}, counted vertices = {nv}")

# collinear photons, n = 12: multilinear part of the Volkov solution
n = 12; nh, e1, e2 = frame(1.1, 0.7)
ks = [M*rng.uniform(0.1, 0.4)*nh for _ in range(n)]
eps = [complex(*rng.normal(size=2))*e1 + complex(*rng.normal(size=2))*e2 for _ in range(n)]
@lru_cache(None)
def H(S):
    if not S:
        return 1.0
    i, rest = S[0], S[1:]
    val = dot(pg, eps[i])/dot(pg, ks[i])*H(rest)
    for j in rest:
        val -= dot(eps[i], eps[j])/dot(pg, ks[i] + ks[j])*H(tuple(x for x in rest if x != j))
    return val
N = tuple(range(n))
Jv = H(N)*ug + sum(slash(ks[i]) @ slash(eps[i]) @ ug/(2*dot(pg, ks[i]))*H(N[:i] + N[i+1:]) for i in N)
K, _, P, nv, _ = recursion(pg, ug, ks, eps)
volk = norm(prop(P[-1], K) - Jv)/norm(Jv)
assert volk < 1e-8 and nv == 12*2**11
print(f"Volkov form n=12: rel. deviation = {volk:.1e}, counted vertices = {nv}")

# worked example: electron at rest
w1, w2 = 1800.0, 600.0
p = np.array([M, 0, 0, 0]); U = spinors(p); rad = math.radians
F1, F2, F3 = frame(0, 0), frame(rad(60), 0), frame(rad(120), rad(90))
print(f"inputs: w1 = {w1} Ry ({w1*Ry_eV/1e3:.3f} keV), w1/M = {w1/M:.6f}, w2 = {w2} Ry")
print("inputs: photon 2 at (60,0) deg, photon 3 at (120,90) deg, photon 1 along z")
def spin_sum(ks, eps):
    K, _, P, _, _ = recursion(p, U, ks, eps)
    return q**(2*len(ks))*np.sum(abs(bar(spinors(P[-1])) @ K)**2)

wc = w1/(1 + w1/M*(1 - math.cos(rad(120)))); R = wc/w1 + w1/wc
kc = [w1*F1[0], -wc*F3[0]]; tot = 0
for ea in F1[1:]:
    for eb in F3[1:]:
        s = spin_sum(kc, [ea, eb]); tot += s
        assert abs(s/2/(q**4*(R - 2 + 4*dot(ea, eb)**2)) - 1) < 1e-8
sig2 = c*c*(wc/w1)**2*(tot/4)/(64*math.pi**2*M*M)
kn = alpha**4/2*(wc/w1)**2*(R - math.sin(rad(120))**2)
assert abs(sig2/kn - 1) < 1e-10
print(f"single Compton 120 deg: w' = {wc:.4f} Ry, <|M|^2> = {tot/4:.6e}")
print(f"  recursion {sig2:.6e}, Klein-Nishina {kn:.6e} a0^2/sr = {kn*barn:.5f} barn/sr")

def double(w):
    Q = p + w1*F1[0] - w*F2[0]
    w3 = (dot(Q, Q) - M*M)/(2*dot(Q, F3[0]))
    ks = [w1*F1[0], -w*F2[0], -w3*F3[0]]
    S = sum(spin_sum(ks, list(e)) for e in itertools.product(F1[1:], F2[1:], F3[1:]))
    sig = c*c*(S/4)*w*w3/(4*M*w1*8*(2*math.pi)**5*dot(Q, F3[0]))
    return ks, w3, S, sig, dot(Q, F3[0])
ks, w3, Ssum, sig3, Qn = double(w2)
eps = [F1[1], F2[1], F3[1]]
K, J, P, nv, npr = recursion(p, U[:, 0], ks, eps); pf = P[-1]
assert abs(dot(pf, pf)/M**2 - 1) < 1e-12
print(f"w3 = {w3:.4f} Ry, Q.n3 = {Qn:.4f} Ry, recoil kinetic energy = {pf[0]-M:.4f} Ry")
print(f"c p' = ({pf[1]:.4f}, {pf[2]:.4f}, {pf[3]:.4f}) Ry; |u| = {norm(J[0]):.4f} Ry^0.5")
for S in (1, 2, 4, 3, 5, 6):
    lab = "".join(str(i+1) for i in range(3) if S >> i & 1)
    print(f"  S={lab}: D = {dot(P[S],P[S])-M*M:+.6e} Ry^2, |J| = {norm(J[S]):.6e} Ry^{0.5-len(lab)}")
ub = bar(spinors(pf))[0]
d, dv, dp = diagrams(p, U[:, 0], ks, eps)
print("theta-hat polarizations, spin up->up, coupling stripped, unit 1/Ry:")
fmt = lambda z: f"{z.real:+.6e} {z.imag:+.6e}i"
for perm, v in d.items():
    print("  order " + "".join(str(i+1) for i in perm) + ": " + fmt(ub @ v))
dsum = sum(ub @ v for v in d.values())
assert abs(dsum - ub @ K) < 1e-11*sum(abs(ub @ v) for v in d.values())
print(f"  diagram sum {fmt(dsum)} ({dv} vertices, {dp} props)")
print(f"  recursion   {fmt(ub @ K)} ({nv} vertices, {npr} props)")
print(f"amplitude -q^3 ubar K = {fmt(-q**3*(ub @ K))} 1/Ry, -q^3 = {-q**3:.7f}")

# polarization-dressed recursion: label 0 absent, 1 or 2 polarization
Fs = (F1, F2, F3); Jd = {(0, 0, 0): U}; cnt = 0; Sd = 0
for lab in list(itertools.product(range(3), repeat=3))[1:]:
    on = [i for i in range(3) if lab[i]]
    Kd = sum(slash(Fs[i][lab[i]]) @ Jd[lab[:i] + (0,) + lab[i+1:]] for i in on); cnt += len(on)
    if len(on) == 3:
        Sd += q**6*np.sum(abs(bar(spinors(pf)) @ Kd)**2)
    else:
        Jd[lab] = prop(p + sum(ks[i] for i in on), Kd)
assert abs(Sd/Ssum - 1) < 1e-10 and cnt == 2*3*3**2
print(f"<|M|^2> = {Ssum/4:.6e} 1/Ry^2; vertices: repeated {8*nv}, dressed {cnt}")
nmc = 2000
smp = np.array([8*spin_sum(ks, [math.cos(t)*F[1] + math.sin(t)*F[2] for F, t in
                zip(Fs, rng.uniform(0, 2*math.pi, 3))])/4 for _ in range(nmc)])
sem = smp.std(ddof=1)/math.sqrt(nmc)
assert abs(smp.mean() - Ssum/4) < 4*sem
print(f"random-polarization MC, {nmc} points: {smp.mean():.4e} +- {sem:.1e} 1/Ry^2")
print(f"dsigma/dw2 dO2 dO3 = {sig3:.6e} a0^2/(Ry sr^2) = {sig3*barn:.6e} barn/(Ry sr^2)")

# soft limit against Klein-Nishina times the eikonal factor
pc = p + kc[0] + kc[1]; errs = []
for w in (1.0, 0.1):
    k = w*F2[0]
    eik = sum((dot(p, e)/dot(p, k) - dot(pc, e)/dot(pc, k))**2 for e in F2[1:])
    soft = kn*q*q*eik*w/(2*(2*math.pi)**3)
    exact = double(w)[3]; errs.append(abs(exact/soft - 1))
    print(f"soft w2={w} Ry: exact {exact:.6e}, eikonal {soft:.6e} a0^2/(Ry sr^2), dev {errs[-1]:.2e}")
assert errs[1] < 2e-3 and 8 < errs[0]/errs[1] < 12
print("ALL CHECKS PASSED")
```

Output:

```
c = 274.071998 Ry a0, M = 37557.7301 Ry, r_e = 5.325135e-05 a0
q = -0.3028221, q^2 = 0.0917012, 1 Ry = 13.605693 eV, a0^2 = 2.800285e+07 barn
vertex operations: n, diagrams, prefix tree, recursion | propagators: diagrams, recursion
  n=2: 4, 4, 4 | 2, 2  (counted)
  n=3: 18, 15, 12 | 12, 6  (counted)
  n=4: 96, 64, 32 | 72, 14  (counted)
  n=5: 600, 325, 80 | 480, 30  (counted)
  n=6: 4320, 1956, 192 | 3600, 62  (counted)
  n=7: 35280, 13699, 448 | 30240, 126  (counted)
  n=10: 3.629e+07, 9.864e+06, 5120 | ratio 7.088e+03 (formula)
  n=12: 5.748e+09, 1.302e+09, 24576 | ratio 2.339e+05 (formula)
  n=20: 4.866e+19, 6.613e+18, 10485760 | ratio 4.640e+12 (formula)
max rel. deviation recursion vs permutations = 3.0e-15
Ward identity n=10: rel. deviation = 3.2e-16, counted vertices = 5120
Volkov form n=12: rel. deviation = 4.2e-15, counted vertices = 24576
inputs: w1 = 1800.0 Ry (24.490 keV), w1/M = 0.047926, w2 = 600.0 Ry
inputs: photon 2 at (60,0) deg, photon 3 at (120,90) deg, photon 1 along z
single Compton 120 deg: w' = 1679.2778 Ry, <|M|^2> = 2.110388e-02
  recursion 1.548508e-09, Klein-Nishina 1.548508e-09 a0^2/sr = 0.04336 barn/sr
w3 = 1127.1029 Ry, Q.n3 = 39507.7301 Ry, recoil kinetic energy = 72.8971 Ry
c p' = (-519.6152, -976.0997, 2063.5514) Ry; |u| = 274.0720 Ry^0.5
  S=1: D = +1.352078e+08 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=2: D = -4.506928e+07 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=3: D = -8.466285e+07 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=12: D = +8.905855e+07 Ry^2, |J| = 3.054734e-06 Ry^-1.5
  S=13: D = +4.445862e+07 Ry^2, |J| = 3.758709e-07 Ry^-1.5
  S=23: D = -1.280415e+08 Ry^2, |J| = 3.174495e-06 Ry^-1.5
theta-hat polarizations, spin up->up, coupling stripped, unit 1/Ry:
  order 123: +8.977639e-06 -5.849337e-06i
  order 132: +1.763607e-05 +3.792188e-05i
  order 213: +2.706234e-06 +1.112990e-05i
  order 231: +1.165766e-05 +3.934485e-06i
  order 312: -1.182192e-05 -6.043012e-05i
  order 321: -1.216863e-05 +7.806139e-06i
  diagram sum +1.698705e-05 -5.487054e-06i (18 vertices, 12 props)
  recursion   +1.698705e-05 -5.487054e-06i (12 vertices, 6 props)
amplitude -q^3 ubar K = +4.717162e-07 -1.523709e-07i 1/Ry, -q^3 = 0.0277692
<|M|^2> = 2.248730e-11 1/Ry^2; vertices: repeated 96, dressed 54
random-polarization MC, 2000 points: 2.1976e-11 +- 5.7e-13 1/Ry^2
dsigma/dw2 dO2 dO3 = 1.364829e-18 a0^2/(Ry sr^2) = 3.821911e-11 barn/(Ry sr^2)
soft w2=1.0 Ry: exact 1.587587e-15, eikonal 1.589441e-15 a0^2/(Ry sr^2), dev 1.17e-03
soft w2=0.1 Ry: exact 1.589255e-14, eikonal 1.589441e-14 a0^2/(Ry sr^2), dev 1.17e-04
ALL CHECKS PASSED
```
